# The 1s to 2p share of a hydrogenic donor's static polarizability: verification in Python

```python
"""Share of a hydrogenic donor's static polarizability due to 1s -> 2p.

Result under test (donor atomic units: length a* = eps/m* bohr, energy
Ha* = m*/eps^2 hartree; induced dipole = 4 pi eps0 eps alpha F):
    alpha_exact = 9/2,  alpha_2p = 2^19/3^11,  share = 2^20/3^13 = 65.8 %.
m* = effective mass / free-electron mass, eps = relative permittivity,
F = macroscopic static field in the crystal, alpha = polarizability volume.
The example is a shallow donor in silicon with rough parameters.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre, zeta

# ---------- formulas under test ----------
z12_sq_formula = 2**15 / 3**10
gap_formula = 3 / 8
alpha_2p_formula = 2**19 / 3**11
alpha_exact_formula = 9 / 2
share_formula = 2**20 / 3**13

# ---------- matrix element by direct two-dimensional quadrature ----------
t, wt = np.polynomial.legendre.leggauss(80)
r_max = 30.0
r_grid, r_wt = r_max * (t + 1) / 2, r_max * wt / 2
R, C = np.meshgrid(r_grid, t, indexing="ij")
volume = 2 * np.pi * np.outer(r_wt * r_grid**2, wt)
psi_1s = np.exp(-R) / np.sqrt(np.pi)
psi_2p = R * C * np.exp(-R / 2) / (4 * np.sqrt(2 * np.pi))
assert abs(np.sum(volume * psi_1s**2) - 1) < 1e-9
assert abs(np.sum(volume * psi_2p**2) - 1) < 1e-6   # box ends at 30 a*
z12 = np.sum(volume * psi_2p * R * C * psi_1s)
assert abs(z12**2 - z12_sq_formula) < 1e-9

# ---------- first-order function: differential equation and integral ----------
x, y, z = sp.symbols("x y z", real=True)
rad = sp.sqrt(x**2 + y**2 + z**2)
ground = sp.exp(-rad)
chi = z * (1 + rad / 2) * ground
laplacian = sum(sp.diff(chi, q, 2) for q in (x, y, z))
residual = -laplacian / 2 - chi / rad + chi / 2 - z * ground
for point in ((0.3, -0.7, 1.1), (1.9, 0.4, -0.8)):
    value = residual.subs(dict(zip((x, y, z), point))).evalf()
    assert abs(float(value)) < 1e-12
s = sp.symbols("s", positive=True)
z2_mean = sp.integrate(4 * s**4 * sp.exp(-2 * s), (s, 0, sp.oo)) / 3
z2r_mean = sp.integrate(4 * s**5 * sp.exp(-2 * s), (s, 0, sp.oo)) / 3
assert 2 * (z2_mean + z2r_mean / 2) == sp.Rational(9, 2)

# ---------- explicit sum over bound np states and the continuum ----------
u_1s = 2 * r_grid * np.exp(-r_grid)


def bound_term(n):
    rho = 2 * r_grid / n
    norm = 1 / np.sqrt(n**2 * (n + 1.0) * n * (n - 1))
    u = norm * rho**2 * np.exp(-rho / 2) * eval_genlaguerre(n - 2, 3, rho)
    moment = np.sum(r_wt * u * r_grid * u_1s)
    return 2 * moment**2 / 3 / (0.5 - 0.5 / n**2)


n_last = 30
bound = [bound_term(n) for n in range(2, n_last + 1)]
tail = bound[-1] * n_last**3 * zeta(3, n_last + 1)   # terms fall as n^-3
alpha_higher = sum(bound[1:]) + tail

tk, wk = np.polynomial.legendre.leggauss(16)
k_max = 4.0
alpha_cont = 0.0
for k, weight in zip(k_max * (tk + 1) / 2, k_max * wk / 2):
    wave = np.array([float(mp.re(mp.coulombf(1, -1 / k, k * q)))
                     for q in r_grid]) * np.sqrt(2 / np.pi)
    moment = np.sum(r_wt * wave * r_grid * u_1s)
    alpha_cont += weight * 2 * moment**2 / 3 / (0.5 + k**2 / 2)
assert abs(bound[0] - alpha_2p_formula) < 1e-8
# tolerance: cut of the continuum at k = 4 and the n^-3 tail
assert abs(bound[0] + alpha_higher + alpha_cont - 4.5) < 3e-3

# ---------- diagonalization, also for an anisotropic mass ----------
# Coordinates are stretched so that the kinetic energy is isotropic; the
# attraction then is -coupling/(r sqrt(inv_t sin^2 + inv_l cos^2)), where
# inv_t, inv_l are inverse masses across and along the valley axis.
decay = 1.0
xq, wq = roots_laguerre(60)
rq, Wq = xq / (2 * decay), wq * np.exp(xq) / (2 * decay)
cq, wc = np.polynomial.legendre.leggauss(60)
sin_q = np.sqrt(1 - cq**2)


def radial(l, size):
    p = 1 if l == 0 else 2
    front = rq**p * np.exp(-decay * rq)
    u, du = [], []
    for k in range(size):
        f = front * eval_genlaguerre(k, 2 * p, xq)
        g = (p / rq - decay) * f
        if k > 0:
            g = g - 2 * decay * front * eval_genlaguerre(k - 1, 2 * p + 1, xq)
        norm = np.sqrt(np.sum(Wq * f * f))
        u.append(f / norm)
        du.append(g / norm)
    return np.array(u), np.array(du)


def theta(l, m):
    f = lpmv(m, l, cq)
    return f / np.sqrt(np.sum(wc * f * f))


def hamiltonian(ls, m, inv_t, inv_l, coupling, size):
    shape = 1 / np.sqrt(inv_t * sin_q**2 + inv_l * cq**2)
    funcs = [radial(l, size) for l in ls]
    rows = []
    for i, li in enumerate(ls):
        row = []
        for j, lj in enumerate(ls):
            ang = np.sum(wc * theta(li, m) * shape * theta(lj, m))
            block = -coupling * ang * (funcs[i][0] * Wq / rq) @ funcs[j][0].T
            if i == j:
                u, du = funcs[i]
                block = block + 0.5 * (du * Wq) @ du.T
                block = block + 0.5 * li * (li + 1) * (u * Wq / rq**2) @ u.T
            row.append(block)
        rows.append(row)
    H = np.block(rows)
    return (H + H.T) / 2


def dipole(odd, even, m, inv_t, inv_l, size):
    if m == 0:
        factor, scale = cq, np.sqrt(inv_l)
    else:
        factor, scale = sin_q / np.sqrt(2), np.sqrt(inv_t)
    return np.block([[scale * np.sum(wc * theta(a, m) * factor * theta(b, 0))
                      * (radial(a, size)[0] * Wq * rq) @ radial(b, size)[0].T
                      for b in even] for a in odd])


def donor(inv_t, inv_l, coupling=1.0, lmax=13, size=14):
    """Ground energy; per direction: alpha, lowest-p part, oscillator sum."""
    even, odd = list(range(0, lmax, 2)), list(range(1, lmax + 1, 2))
    e, c = eigh(hamiltonian(even, 0, inv_t, inv_l, coupling, size))
    result = [e[0]]
    for m in (0, 1):
        ep, cp = eigh(hamiltonian(odd, m, inv_t, inv_l, coupling, size))
        amp = cp.T @ (dipole(odd, even, m, inv_t, inv_l, size) @ c[:, 0])
        terms = 2 * amp**2 / (ep - e[0])
        result.append((terms.sum(), terms[0],
                       np.sum(2 * amp**2 * (ep - e[0])), ep[0]))
    return result


iso = donor(1.0, 1.0, lmax=3)
for direction in iso[1:]:
    assert abs(direction[0] - alpha_exact_formula) < 1e-6
    assert abs(direction[1] / direction[0] - share_formula) < 1e-5
    assert abs(direction[3] - iso[0] - gap_formula) < 1e-6
    assert abs(direction[2] - 1) < 1e-5

# finite-field energies, no perturbation theory
ev, od = [0, 2, 4], [1, 3]
He = hamiltonian(ev, 0, 1.0, 1.0, 1.0, 14)
Ho = hamiltonian(od, 0, 1.0, 1.0, 1.0, 14)
D = dipole(od, ev, 0, 1.0, 1.0, 14)


def field_energy(F):
    return eigh(np.block([[He, F * D.T], [F * D, Ho]]), eigvals_only=True)[0]


F0 = 0.003
slope = [-2 * (field_energy(q) - field_energy(0.0)) / q**2
         for q in (F0, 2 * F0)]
alpha_field = (4 * slope[0] - slope[1]) / 3
assert abs(alpha_field - 4.5) < 1e-4

# scaling with mass and permittivity: alpha = 4.5 a^3, response = eps*alpha
inv_mass, eps_test = 1.3, 1.2
scaled = donor(inv_mass, inv_mass, 1 / eps_test, lmax=3)
assert abs(scaled[1][0] / (4.5 * (inv_mass * eps_test)**3 * eps_test) - 1) < 1e-5

# ---------- example: shallow donor in silicon, rough parameters ----------
eps, m_eff, m_long, m_tran = 11.7, 0.30, 0.92, 0.19
density_cm3, temperature, field_V_cm = 1e16, 5.0, 1.0
mobility_cm2, relax_time = 1e4, 1e-9
binding_real = 45.0
a0_nm = const.physical_constants["Bohr radius"][0] * 1e9
ha_meV = const.physical_constants["Hartree energy in eV"][0] * 1e3
a_nm = eps / m_eff * a0_nm
Ha_meV = m_eff / eps**2 * ha_meV
binding = Ha_meV / 2
gap_meV = gap_formula * Ha_meV
wavelength_um = const.h * const.c / (gap_meV * 1e-3 * const.e) * 1e6
alpha_nm3 = alpha_exact_formula * a_nm**3
alpha_2p_nm3 = alpha_2p_formula * a_nm**3
density_nm3 = density_cm3 * 1e-21
delta_eps = 4 * np.pi * eps * density_nm3 * alpha_nm3
delta_eps_2p = 4 * np.pi * eps * density_nm3 * alpha_2p_nm3

# anisotropic mass
inv_t, inv_l = m_eff / m_tran, m_eff / m_long
aniso = donor(inv_t, inv_l)
coarse = donor(inv_t, inv_l, lmax=9, size=11)
assert abs(aniso[0] / coarse[0] - 1) < 2e-3
for fine, rough, expected in zip(aniso[1:], coarse[1:], (inv_l, inv_t)):
    assert abs(fine[0] / rough[0] - 1) < 1e-2
    assert abs(fine[2] / expected - 1) < 1e-2
binding_aniso = -aniso[0] * Ha_meV
assert abs(binding_aniso / binding - 1) < 0.03
a_long, a_tran = aniso[1][0], aniso[2][0]
a_mean = (a_long + 2 * a_tran) / 3
share_mean = (aniso[1][1] + 2 * aniso[2][1]) / (3 * a_mean)

# central cell: decaying Coulomb s wave at the deeper energy, p states kept
H_p = hamiltonian([1], 0, 1.0, 1.0, 1.0, 20)
E_p, C_p = eigh(H_p)
U_p = radial(1, 20)[0]


def s_wave(nu, r):
    return r * mp.exp(-r / nu) * mp.hyperu(1 - nu, 2, 2 * r / nu)


def deep_donor(nu):
    u = np.array([float(s_wave(nu, mp.mpf(float(q)))) for q in rq])
    u = u / np.sqrt(np.sum(Wq * u * u))
    amp = C_p.T @ (U_p @ (Wq * rq * u))
    terms = 2 * amp**2 / 3 / (E_p + 0.5 / nu**2)
    return terms.sum(), terms[0] / terms.sum()


nu = float(np.sqrt(binding / binding_real))
for q in (0.6, 2.3):
    curvature = mp.diff(lambda r: s_wave(nu, r), q, 2)
    assert abs(curvature + (2 / q - 1 / nu**2) * s_wave(nu, q)) < 1e-6
check = deep_donor(1.0)
assert abs(check[0] - 4.5) < 1e-5 and abs(check[1] - share_formula) < 1e-5
alpha_deep, share_deep = deep_donor(nu)
assert alpha_deep < 4.5

# temperature: ionized fraction, six valleys, spin-degenerate ground state
kT_J = const.k * temperature
kT_meV = kT_J / const.e * 1e3
m_dos = (m_long * m_tran**2)**(1 / 3) * const.m_e
Nc_cm3 = 12 * (m_dos * kT_J / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
mass_action = Nc_cm3 / 2 * np.exp(-binding / kT_meV)
ionized = 2 / (1 + np.sqrt(1 + 4 * density_cm3 / mass_action))

# field: tunnelling exponent of the triangular barrier, carrier heating
F_unit_V_cm = Ha_meV * 1e-3 / (a_nm * 1e-7)
F_red = field_V_cm / F_unit_V_cm
barrier = quad(lambda q: np.sqrt(1 - q), 0, 1)[0] * 2 / (2 * F_red)
assert abs(barrier * 3 * F_red / 2 - 1) < 1e-6
heating_meV = mobility_cm2 * field_V_cm**2 * relax_time * 1e3
local_field = 4 * np.pi * density_nm3 * alpha_nm3 / 3
assert heating_meV < kT_meV and ionized < 1e-6 and local_field < 0.01

# ---------- output ----------
print("HYDROGENIC DONOR, donor atomic units")
print(f"matrix element <2p0|z|1s>          {abs(z12):.5f} a*")
print(f"its square                         {z12**2:.5f} a*^2")
print(f"gap E2-E1 (diagonalized)           {iso[1][3] - iso[0]:.5f} Ha*")
print(f"alpha from 2p                      {bound[0]:.5f} a*^3")
print(f"alpha, finite-field energies       {alpha_field:.5f} a*^3")
print(f"share of 2p                        {100 * bound[0] / 4.5:.2f} %")
print(f"alpha from np, n >= 3              {alpha_higher:.4f} a*^3")
print(f"alpha from continuum               {alpha_cont:.4f} a*^3")
print(f"share of np, n >= 3                {100 * alpha_higher / 4.5:.1f} %")
print(f"share of continuum                 {100 * alpha_cont / 4.5:.1f} %")
print(f"2p oscillator strength             {2 * gap_formula * z12**2:.4f}")
print("EXAMPLE: shallow donor in silicon (rough parameters)")
print(f"relative permittivity              {eps:.1f}")
print(f"effective mass                     {m_eff:.2f} m_e")
print(f"donor density                      {density_cm3:.1e} cm^-3")
print(f"temperature                        {temperature:.1f} K")
print(f"field                              {field_V_cm:.1f} V/cm")
print(f"donor Bohr radius a*               {a_nm:.3f} nm")
print(f"donor hartree Ha*                  {Ha_meV:.2f} meV")
print(f"binding energy                     {binding:.2f} meV")
print(f"1s-2p energy                       {gap_meV:.2f} meV")
print(f"1s-2p wavelength                   {wavelength_um:.1f} um")
print(f"alpha exact                        {alpha_nm3:.2f} nm^3")
print(f"alpha from 2p                      {alpha_2p_nm3:.2f} nm^3")
print(f"permittivity increase, all states  {delta_eps:.4f}")
print(f"permittivity increase, 2p only     {delta_eps_2p:.4f}")
print("NEGLECTED: anisotropic mass")
print(f"masses along, across axis          {m_long:.2f}, {m_tran:.2f} m_e")
print(f"binding energy                     {binding_aniso:.1f} meV")
print(f"alpha along axis                   {a_long * a_nm**3:.1f} nm^3")
print(f"alpha across axis                  {a_tran * a_nm**3:.1f} nm^3")
print(f"alpha, valley average              {a_mean * a_nm**3:.1f} nm^3")
print(f"2p0 share along axis               {100 * aniso[1][1] / a_long:.1f} %")
print(f"2p+- share across axis             {100 * aniso[2][1] / a_tran:.1f} %")
print(f"2p share, valley average           {100 * share_mean:.1f} %")
print("NEGLECTED: central cell (spherical mass)")
print(f"assumed rough binding energy       {binding_real:.0f} meV")
print(f"alpha                              {alpha_deep * a_nm**3:.1f} nm^3")
print(f"2p share                           {100 * share_deep:.1f} %")
print("NEGLECTED: temperature, neighbours, field")
print(f"thermal energy kT                  {kT_meV:.3f} meV")
print(f"ionized fraction                   {ionized:.1e}")
print(f"local-field term 4 pi N alpha/3    {local_field:.1e}")
print(f"a* times cube root of density      {a_nm * density_nm3**(1/3):.3f}")
print(f"atomic unit of field, donor        {F_unit_V_cm:.2e} V/cm")
print(f"tunnelling exponent                {barrier:.1e}")
print(f"rough mobility                     {mobility_cm2:.0e} cm2/Vs")
print(f"rough energy relaxation time       {relax_time * 1e9:.0f} ns")
print(f"carrier heating                    {heating_meV:.3f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
HYDROGENIC DONOR, donor atomic units
matrix element <2p0|z|1s>          0.74494 a*
its square                         0.55493 a*^2
gap E2-E1 (diagonalized)           0.37500 Ha*
alpha from 2p                      2.95962 a*^3
alpha, finite-field energies       4.50000 a*^3
share of 2p                        65.77 %
alpha from np, n >= 3              0.7036 a*^3
alpha from continuum               0.8367 a*^3
share of np, n >= 3                15.6 %
share of continuum                 18.6 %
2p oscillator strength             0.4162
EXAMPLE: shallow donor in silicon (rough parameters)
relative permittivity              11.7
effective mass                     0.30 m_e
donor density                      1.0e+16 cm^-3
temperature                        5.0 K
field                              1.0 V/cm
donor Bohr radius a*               2.064 nm
donor hartree Ha*                  59.63 meV
binding energy                     29.82 meV
1s-2p energy                       22.36 meV
1s-2p wavelength                   55.4 um
alpha exact                        39.56 nm^3
alpha from 2p                      26.02 nm^3
permittivity increase, all states  0.0582
permittivity increase, 2p only     0.0382
NEGLECTED: anisotropic mass
masses along, across axis          0.92, 0.19 m_e
binding energy                     29.6 meV
alpha along axis                   21.6 nm^3
alpha across axis                  51.5 nm^3
alpha, valley average              41.5 nm^3
2p0 share along axis               82.7 %
2p+- share across axis             54.3 %
2p share, valley average           59.3 %
NEGLECTED: central cell (spherical mass)
assumed rough binding energy       45 meV
alpha                              10.1 nm^3
2p share                           42.4 %
NEGLECTED: temperature, neighbours, field
thermal energy kT                  0.431 meV
ionized fraction                   1.6e-15
local-field term 4 pi N alpha/3    1.7e-03
a* times cube root of density      0.044
atomic unit of field, donor        2.89e+05 V/cm
tunnelling exponent                1.9e+05
rough mobility                     1e+04 cm2/Vs
rough energy relaxation time       1 ns
carrier heating                    0.010 meV
ALL CHECKS PASSED
```
